# Elastic constants of beta-Ga2O3 under its twofold rotation

## Problem

The monoclinic oxide beta-Ga2O3 has a twofold rotation axis along its crystal axis b. Take Cartesian axes with \(x_1\) along a, \(x_2\) along b and \(x_3\) along the normal of the (001) plane. The linear elastic law is

\[
\sigma_{ij}=\sum_{kl}C_{ijkl}\,\varepsilon_{kl},
\]

for a homogeneous crystal that is unstressed and free of applied fields in its reference state.

**(a)** How many independent constants does \(C_{ijkl}\) have before the rotation is imposed, and how many after? Which ones vanish? Show that no further condition is hidden in the symmetry.

**(b)** A (010) membrane, whose surface normal is \(x_2\), is bonded to a stiff heat-spreading carrier. In operation it is hot and wants to expand more than the carrier allows, so that it carries the in-plane elastic strains \(\varepsilon_{11}=\varepsilon_{33}=e=-0.05\,\%\) and \(\varepsilon_{13}=0\). Its upper surface is free. Find the normal strain, the in-plane stresses, and whether the membrane leans sideways.

Use these stiffnesses, in GPa:

- \(C_{11}=240,\; C_{22}=350,\; C_{33}=350,\; C_{44}=50,\; C_{55}=70,\; C_{66}=100\)
- \(C_{12}=130,\; C_{13}=150,\; C_{23}=100\)
- \(C_{15}=-5,\; C_{25}=10,\; C_{35}=20,\; C_{46}=10\)

The first nine are rough typical values for this oxide. Measured sets differ, notably with \(C_{23}\) near 70 to 80 and \(C_{55}\) near 90 GPa. With such sets the normal strain and normal stresses of part (b) move by up to about 10 %, while results that rest on the last four constants (\(\sigma_5\), the lean of a (001) membrane) change several-fold, and \(\sigma_5\) can change sign. The last four are round illustrative numbers.

The two-index (Voigt) labels are 1=11, 2=22, 3=33, 4=23, 5=13, 6=12. The strains \(e_1,e_2,e_3\) are the normal strains, and the shears are engineering strains: \(e_4=2\varepsilon_{23}\), \(e_5=2\varepsilon_{13}\), \(e_6=2\varepsilon_{12}\). The factor 2 collects the two equal terms \(kl\) and \(lk\) in the sum, so that \(\sigma_I=\sum_J C_{IJ}e_J\) with \(C_{IJ}=C_{ijkl}\) and no further factors.

## Hints

1. Stress and strain are symmetric, and the stress is the derivative of an energy. What does this say about exchanging indices of \(C_{ijkl}\)?
2. Write the half-turn about \(x_2\) as a matrix. It is diagonal, so it cannot mix different components of \(C\).
3. Count how often the index 2 occurs in each component.
4. In part (b), a free surface with normal \(x_2\) means \(\sigma_2=\sigma_4=\sigma_6=0\).

## Solution

### (a) Counting the constants

**Before the rotation.** Symmetric stress gives \(C_{ijkl}=C_{jikl}\). Only the symmetric strain enters, so we may take \(C_{ijkl}=C_{ijlk}\). Each index pair then has six distinct values, and \(C\) becomes a 6×6 matrix. The energy density is

\[
W=\tfrac12\sum_{IJ}C_{IJ}\,e_Ie_J ,\qquad C_{IJ}=\frac{\partial^2W}{\partial e_I\,\partial e_J}.
\]

The order of differentiation does not matter, so \(C_{IJ}=C_{JI}\). A symmetric 6×6 matrix has 6 diagonal and 15 distinct off-diagonal entries, 21 in all.

**The rotation.** A half-turn about \(x_2\) reverses \(x_1\) and \(x_3\):

\[
R=\begin{pmatrix}-1&0&0\\0&1&0\\0&0&-1\end{pmatrix}.
\]

If it is a symmetry of the crystal, the rotated stiffness equals the original one:

\[
C_{ijkl}=\sum_{abcd}R_{ia}R_{jb}R_{kc}R_{ld}\,C_{abcd}.
\]

Because \(R\) is diagonal, the sum has a single term:

\[
C_{ijkl}=R_{ii}R_{jj}R_{kk}R_{ll}\,C_{ijkl}\quad\text{(no sum)}.
\]

Every index equal to 1 or 3 contributes \(-1\), and every index equal to 2 contributes \(+1\). If \(n_2\) of the four indices equal 2, the sign is \((-1)^{4-n_2}=(-1)^{n_2}\), hence

\[
C_{ijkl}=(-1)^{n_2}\,C_{ijkl}.
\]

For odd \(n_2\) this reads \(C=-C\), so the component is zero. For even \(n_2\) it reads \(C=C\), which restricts nothing.

**Sorting the 21 entries.** The labels 4=23 and 6=12 contain one index 2 and are odd. The labels 1=11, 3=33 and 5=13 contain none and 2=22 contains two, so these four are even. An entry \(C_{IJ}\) vanishes when one label is odd and the other even. There are \(4\cdot2=8\) such entries:

\[
C_{14},\;C_{16},\;C_{24},\;C_{26},\;C_{34},\;C_{36},\;C_{45},\;C_{56}.
\]

The survivors join two even labels (\(4\cdot5/2=10\) entries) or two odd labels (\(2\cdot3/2=3\) entries):

\[
C_{11},C_{22},C_{33},C_{55},C_{12},C_{13},C_{23},C_{15},C_{25},C_{35};\qquad C_{44},C_{66},C_{46}.
\]

Thirteen constants remain.

**The same result from the energy.** Under the rotation \(\varepsilon_{ij}\) is multiplied by \(R_{ii}R_{jj}\), so \(e_4\) and \(e_6\) change sign and the other strains do not. A term such as \(C_{14}e_1e_4\) would give two strains related by the symmetry different energies. It must therefore be absent.

**Why no further constant is lost.** Two points need to be settled.

First, the point group of beta-Ga2O3, called 2/m, also contains the inversion and the mirror perpendicular to b. Inversion multiplies each component by \((-1)^4=1\). The mirror is the inversion followed by the half-turn, so it repeats the condition already imposed. Lattice translations do not act on the stiffness of a homogeneous crystal.

Second, a stable crystal needs \(W>0\) for every nonzero strain. This gives inequalities, not equations. For the stiffnesses above, the lowest eigenvalue of the matrix \(C_{IJ}\) is 48.1 GPa. Changing one survivor by \(\delta\) moves each eigenvalue by at most \(|\delta|\), so each of the thirteen can be varied separately by several GPa while the crystal stays stable and keeps its twofold axis.

**What depends on the axes.** Let \(A\) be the 21×21 matrix by which the half-turn acts on the list of constants. Two half-turns do nothing, so \(A^2=1\), and \(P=(1+A)/2\) satisfies \(P^2=P\). It projects onto the constants left unchanged, and the dimension of that space is its trace:

\[
\operatorname{tr}P=\tfrac12(21+\operatorname{tr}A)=\tfrac12\,[\,21+(13-8)\,]=13 .
\]

A trace does not depend on the choice of axes, so the number 13 holds in every frame. The pattern of zeros does not. In a general frame all 21 entries can be nonzero, but they are then linear combinations of 13 numbers.

**A limiting case.** Suppose \(x_3\) were a twofold axis as well. By the same argument, entries with an odd number of indices 3 would also vanish. Among the survivors these are \(C_{15},C_{25},C_{35}\) and \(C_{46}\), which leaves nine constants, the orthorhombic number. In the present frame these four couplings express the lower symmetry of the monoclinic crystal.

### (b) The (010) membrane

**Does it lean?** The bonded interface fixes \(e_1=e_3=e\) and \(e_5=0\). The free surface requires

\[
\sigma_4=C_{44}e_4+C_{46}e_6=0,\qquad \sigma_6=C_{46}e_4+C_{66}e_6=0 .
\]

No other strain enters, because the mixed constants vanish. The determinant is \(50\cdot100-10^2=4900\ \text{GPa}^2\), which is not zero, so \(e_4=e_6=0\). The membrane does not lean.

**Normal strain.** The condition \(\sigma_2=C_{12}e_1+C_{22}e_2+C_{23}e_3+C_{25}e_5=0\) gives, with \(e_5=0\),

\[
e_2=-\frac{C_{12}+C_{23}}{C_{22}}\,e=-\frac{230}{350}\,(-0.05\,\%)=0.0329\,\% .
\]

The membrane is squeezed in its plane and thickens. This is the elastic part of the strain; free thermal expansion comes on top of it. The twofold axis forbids that expansion any shear 23 or 12, so it adds no lean.

**Stresses.** With \(e=-5\times10^{-4}\) and \(e_2=3.29\times10^{-4}\),

\[
\sigma_1=(C_{11}+C_{13})e+C_{12}e_2=-195+42.7=-152\ \text{MPa},
\]
\[
\sigma_3=(C_{13}+C_{33})e+C_{23}e_2=-250+32.9=-217\ \text{MPa},
\]
\[
\sigma_5=(C_{15}+C_{35})e+C_{25}e_2=-7.5+3.3=-4.2\ \text{MPa}.
\]

Equal strains produce unequal stresses because the plane is elastically anisotropic. The in-plane shear stress \(\sigma_5\) is allowed by symmetry, but its value rests on the illustrative couplings and on the assumption \(\varepsilon_{13}=0\). A shear mismatch of only \(e_5=0.2e\) would add \(C_{55}e_5=-7\) MPa.

**Comparison with a real device.** If the heating is 150 K, a strain of 0.05 % needs an expansion mismatch of about \(3\times10^{-6}\) per K. This is as large as the expansion coefficients of the oxide themselves, which are roughly a few \(10^{-6}\) per K. The chosen strain is therefore an illustration, not a prediction for a particular carrier. Diamond expands by 1 to 2 \(\times10^{-6}\) per K in this temperature range, so even for a diamond carrier heated by the same amount the mismatch is smaller than the oxide's own expansion. The stresses scale in proportion to the strain. The assumption most open to doubt is equal mismatch in both directions, since the thermal expansion is anisotropic too. With \(e_1=0.5e\), \(e_3=e\) and \(e_5=0.2e\), the magnitude of \(\sigma_1\) falls by 32 %. This is one trial, not a bound: if the mismatch along a vanished altogether (\(e_1=0\), \(e_3=e\), \(e_5=0\)), it would fall by 63 %.

The other effects sized here are smaller. The coefficients behind them are rough assumptions:

- Thermal softening of \(10^{-4}\) per K lowers the stiffness by 1.5 % over 150 K.
- Nonlinear elasticity changes it by about 0.25 %.
- For a 500 nm membrane on a 350 µm carrier of equal modulus, elastic stretching and bending of the carrier relieve about 0.6 % of the strain.
- At a field of 3 MV/cm and relative permittivity 10, the Maxwell stress is 4 MPa, or 2.6 % of \(|\sigma_1|\). Electrostriction is not included.

The stored elastic energy per area, for a thickness \(h=500\) nm, is \(\tfrac12(\sigma_1e_1+\sigma_3e_3)h=0.046\ \text{J/m}^2\). This is about a twentieth of an assumed bond energy of 1 J/m², so on these numbers its release could not pay for debonding.

**When the zeros fail.** If the wafer is cut slightly off (010), the twofold axis is tilted from \(x_2\). For a small rotation \(\delta\) about \(x_1\), replace one index of \(C_{24}=C_{2223}\) at a time. Replacing the 3 by 2 gives \(C_{22}\). Replacing each 2 in turn by 3 gives \(C_{23}+2C_{44}\), with the opposite sign. To first order in \(\delta\),

\[
|C_{24}'|=|\delta|\,|C_{22}-C_{23}-2C_{44}|=0.01745\times150=2.6\ \text{GPa}
\]

for one degree. The elastic strain then makes the membrane lean, mainly along \(x_3\), with \(|e_4|=48\) microradian; a smaller shear \(|e_6|\) of about 7 microradian accompanies it. Free thermal expansion can now contain shears 23 and 12 as well, and these are not included in the two values. The direction of the lean reverses with the sense of the tilt. The crystal still has 13 independent constants; it is the frame that no longer fits them. An applied strain containing \(e_4\) or \(e_6\) is different: it destroys the twofold axis itself, and the stiffness for small further strains need not keep the 13-constant form. The strain in part (b) contains neither.

## Variation 1: can a better choice of axes remove another constant?

*Turn \(x_1\) and \(x_3\) about b by an angle \(\varphi\) so that \(C_{46}\) vanishes.*

The new axes are \(x_1'=\cos\varphi\,x_1+\sin\varphi\,x_3\) and \(x_3'=-\sin\varphi\,x_1+\cos\varphi\,x_3\). Since \(x_2\) is unchanged, the eight zeros remain. The components \(M_{ab}=C_{2a2b}\) with \(a,b\in\{1,3\}\) transform as a symmetric 2×2 tensor with \(M_{11}=C_{66}\), \(M_{33}=C_{44}\), \(M_{13}=C_{46}\). Therefore

\[
C_{46}'=-\sin\varphi\cos\varphi\,C_{66}+(\cos^2\varphi-\sin^2\varphi)\,C_{46}+\sin\varphi\cos\varphi\,C_{44}
\]
\[
\phantom{C_{46}'}=\cos2\varphi\;C_{46}-\tfrac12\sin2\varphi\,(C_{66}-C_{44}).
\]

This vanishes for

\[
\tan2\varphi=\frac{2C_{46}}{C_{66}-C_{44}}=\frac{20}{50}=0.4,\qquad \varphi=10.9^\circ .
\]

If \(C_{66}=C_{44}\), the angle is 45°. Twelve nonzero constants are left in the new frame, but the angle \(\varphi\) must be given to say where that frame lies in the crystal. Twelve constants and one angle are again thirteen numbers. For the same reason, a table of monoclinic constants is usable only together with its choice of \(x_1\) and \(x_3\).

## Variation 2: a (001) membrane

*Keep the same equal in-plane strains, now \(e_1=e_2=e\) and \(e_6=0\), with the free surface normal to \(x_3\).*

The surface conditions are \(\sigma_3=\sigma_4=\sigma_5=0\). From \(\sigma_4=C_{44}e_4+C_{46}e_6=C_{44}e_4=0\) follows \(e_4=0\). The other two conditions are coupled through \(C_{35}\):

\[
C_{33}e_3+C_{35}e_5=-(C_{13}+C_{23})e=0.125\ \text{GPa},
\]
\[
C_{35}e_3+C_{55}e_5=-(C_{15}+C_{25})e=0.0025\ \text{GPa}.
\]

The determinant is \(350\cdot70-20^2=24100\ \text{GPa}^2\), and

\[
e_3=\frac{70(0.125)-20(0.0025)}{24100}=3.61\times10^{-4},
\]
\[
e_5=\frac{350(0.0025)-20(0.125)}{24100}=-6.7\times10^{-5}.
\]

The elastic strain thickens the membrane by 0.036 % and makes it lean by 67 microradian, towards \(-x_1\) if \(x_3\) points out of the free surface. Across 500 nm this shifts the upper surface by about 0.03 nm. The in-plane stresses are \(\sigma_1=-131\) MPa and \(\sigma_2=-205\) MPa.

The twofold axis now lies in the membrane plane. For in-plane strains with \(e_6=0\), it forbids a lean along b (\(e_4\)) but permits one perpendicular to b (\(e_5\)). The size and sign of the elastic lean follow from the illustrative couplings; if \(C_{15}\), \(C_{25}\) and \(C_{35}\) were zero, this part would vanish. Free thermal expansion again comes on top. In a monoclinic crystal it can contain a shear 13, which may be as large as the elastic lean or larger, and may add to it or oppose it. The total lean of a heated (001) membrane therefore needs the full thermal expansion tensor as well. The numerical output below lists the values for both membranes.

## Table of computed values

```
constants before rotation: 21
constants after rotation: 13
survivors: C11 C12 C13 C15 C22 C23 C25 C33 C35 C44 C46 C55 C66
vanishing: C14 C16 C24 C26 C34 C36 C45 C56 | number: 8
trace of rotation on the 21 constants: 5
count from trace average: 13
count with inversion alone: 21
count with full group 2/m: 13
count for axis along (1,2,3): 13
nonzero entries in a general frame: 21
input stiffness (GPa):
  C11=240 C22=350 C33=350 C44=50 C55=70 C66=100 C12=130
  C13=150 C23=100 C15=-5 C25=10 C35=20 C46=10
lowest eigenvalue of stiffness matrix: 48.1 GPa
angle phi that removes C46: 10.90 degrees
nonzero constants in that frame: 12
in-plane elastic strain e: -0.050 %
(010) membrane: normal strain e2 = 0.0329 %
(010) membrane: stress 1 = -152.3 MPa
(010) membrane: stress 3 = -217.1 MPa
(010) membrane: stress 5 = -4.21 MPa
(001) membrane: normal strain e3 = 0.0361 %
(001) membrane: shear e5 = -67.43 microradian
(001) membrane: stress 1 = -130.5 MPa
(001) membrane: stress 2 = -204.6 MPa
1 degree miscut about x1: largest forbidden C = 2.62 GPa
  shear e4 of (010) membrane = -48.18 microradian
uneven mismatch tried: e1 = 0.5 e, e3 = e, e5 = 0.2 e
  change of (010) stress 1 = -32.0 %
assumed heating 150 K, softening 1e-04 per K
  stiffness loss = 1.50 %
assumed nonlinear coefficient 5 per unit strain
  stiffness change = 0.25 %
membrane 500 nm, carrier 350 micrometre
  strain relief 4h/H, equal moduli = 0.57 %
field 3 MV/cm, relative permittivity 10
  Maxwell stress = 3.98 MPa
  share of (010) stress 1 = 2.62 %
stored elastic energy, (010) = 0.0462 J/m2
assumed rough bond energy = 1.0 J/m2
```
